**Flat and dispersive directions of a titanate conduction band**

In a cubic titanate model with Ti d to O p hopping alone, the $d_{xy}$ band is $E=-\Delta/2+\sqrt{\Delta^2/4+4t^2[\sin^2(k_xa/2)+\sin^2(k_ya/2)]}$, independent of $k_z$. Here $\Delta$ is the d–p separation, $t$ the pi hopping, $a$ the lattice constant, and energy is measured from the d level. The program asserts the orbital selection rules by three-dimensional quadrature, and the bands and masses by diagonalizing a twelve-orbital Hamiltonian. It also asserts the isotropic mass of a comparison s band, the spin-orbit levels built from $l=2$ angular momentum, and the levels of a ten-layer film. The output shows an in-plane mass of 0.557 $m_e$ and no dispersion along $z$ in the pure model. Rough direct Ti–Ti hopping gives a width of 0.14 eV along $z$, about five times $kT$ at 300 K, so the real band is strongly anisotropic and not strictly two-dimensional. The program also prints a rough weak-coupling polaron estimate, which the text does not use.

## Numerical check

```python
"""
Result under test: in a cubic titanate with Ti d - O p hopping only, the dxy band
    E = -D/2 + sqrt(D^2/4 + 4 t^2 (sin^2(kx a/2) + sin^2(ky a/2)))
does not depend on kz, whereas an s band disperses equally along x, y and z.
D = E_d - E_p (energy zero at E_d), t = size of the pi hopping, a = lattice constant.
Energies in eV, lengths in angstrom, masses in electron masses.
The orbital quadrature alone is done in atomic units.
"""
import numpy as np
from scipy import constants as const

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e20      # hbar^2/m_e, eV A^2
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]
KB = const.k / const.e

# Round model parameters, rough regime of cubic perovskite titanates
a, gap, t_pi, v_sigma = 3.9, 3.2, 1.2, 2.5
t_s = 2.0                       # s-cation comparison
pp_sigma, pp_pi = 0.6, -0.1     # O-O hopping
v_delta = -0.035                # direct Ti-Ti delta hopping
soc = 0.020                     # spin-orbit constant
temperature, layers = 300.0, 10
eps_inf, eps_static, phonon = 5.0, 300.0, 0.10
kT = KB * temperature
axes = np.eye(3)

# ---- Selection rules by quadrature in a cubic potential (atomic units) ----
bond = a / 2 / BOHR
line = np.arange(-9.0, 9.0, 0.3) + 0.07     # deliberately not mirror symmetric
X, Y, Z = np.meshgrid(line, line, line, indexing="ij")
xyz = np.array([X, Y, Z])


def gaussian(center, exponent):
    return np.exp(-exponent * sum((xyz[i] - center[i])**2 for i in range(3)))


potential = -2.0 * gaussian(np.zeros(3), 0.5)
for i in range(3):
    for sign in (1, -1):
        potential -= gaussian(sign * bond * axes[i], 0.5)
s_orb = gaussian(np.zeros(3), 0.4)
d_orb = X * Y * s_orb


def hopping_table(orbital, sign):
    """Rows: oxygen on the x, y, z bond. Columns: its px, py, pz orbital."""
    table = np.zeros((3, 3))
    for i in range(3):
        center = sign * bond * axes[i]
        tail = gaussian(center, 0.4) * orbital * potential * 0.3**3
        for j in range(3):
            table[i, j] = np.sum((xyz[j] - center[j]) * tail)
    return table


d_plus, d_minus = hopping_table(d_orb, 1), hopping_table(d_orb, -1)
s_plus, s_minus = hopping_table(s_orb, 1), hopping_table(s_orb, -1)
d_allowed = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]], bool)
s_allowed = np.eye(3, dtype=bool)
forbidden_ratio = {}
for name, plus, minus, allowed in (("d", d_plus, d_minus, d_allowed),
                                   ("s", s_plus, s_minus, s_allowed)):
    size = np.abs(plus[allowed]).min()
    assert size > 1e-3
    forbidden_ratio[name] = np.abs(plus[~allowed]).max() / size
    assert forbidden_ratio[name] < 1e-8
    assert np.ptp(plus[allowed]) < 1e-8 * size
    assert np.allclose(plus, -minus, atol=1e-8 * size)

# ---- Twelve-orbital lattice Hamiltonian: dxy, dyz, dzx and nine O p ----
quadrics = []
for i, j in ((0, 1), (1, 2), (2, 0)):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 0.5
    quadrics.append(q)
normals = (2, 0, 1)


def lattice_h(k, with_pp=False, dd=0.0):
    k = np.asarray(k, float)
    h = np.zeros((12, 12), complex)
    h[range(3, 12), range(3, 12)] = -gap
    for i in range(3):
        for sign in (1, -1):
            u = sign * axes[i]
            phase = np.exp(0.5j * a * (k @ u))
            for m, q in enumerate(quadrics):
                uqu = u @ q @ u
                row = np.sqrt(3) * uqu * v_sigma * u
                row = row + t_pi * (2 * q @ u - 2 * uqu * u)
                h[m, 3 + 3*i:6 + 3*i] += row * phase
    if with_pp:
        for i, j in ((0, 1), (0, 2), (1, 2)):
            for si in (1, -1):
                for sj in (1, -1):
                    step = si * axes[i] + sj * axes[j]
                    u = step / np.sqrt(2)
                    block = pp_pi * np.eye(3) + (pp_sigma - pp_pi) * np.outer(u, u)
                    h[3 + 3*i:6 + 3*i, 3 + 3*j:6 + 3*j] += (
                        block * np.exp(0.5j * a * (k @ step)))
    for m in range(3):
        h[m, m] += 2 * dd * (np.cos(k[normals[m]] * a) - 1)
    return np.triu(h) + np.triu(h, 1).conj().T


def dxy_energy(k, **options):
    """Energy of the eigenstate with most dxy weight."""
    h = lattice_h(k, **options)
    h[0, 0] += 1e-6             # separates dxy at accidental degeneracies
    energy, vectors = np.linalg.eigh(h)
    return energy[np.argmax(np.abs(vectors[0])**2)]


def upper_root(coupling_squared):
    return -gap / 2 + np.sqrt(gap**2 / 4 + coupling_squared)


rng = np.random.default_rng(4)
for k in rng.uniform(-np.pi / a, np.pi / a, (40, 3)):
    s2 = np.sin(k * a / 2)**2
    formula = np.sort([upper_root(4 * t_pi**2 * (s2[i] + s2[j]))
                       for i, j in ((0, 1), (1, 2), (2, 0))])
    assert np.allclose(np.linalg.eigvalsh(lattice_h(k))[-3:], formula, atol=1e-10)

kz_line = np.linspace(0, np.pi / a, 41)


def kz_spread(kx, ky, **options):
    return np.ptp([dxy_energy((kx, ky, kz), **options) for kz in kz_line])


generic = (0.5 * np.pi / a, 0.3 * np.pi / a)
flat_spread = max(kz_spread(0, 0), kz_spread(*generic))
assert flat_spread < 3e-6
pp_gamma_spread = kz_spread(0, 0, with_pp=True)
pp_generic_spread = kz_spread(*generic, with_pp=True)
assert pp_gamma_spread < 3e-6 and pp_generic_spread > 1e-3


def mass_from(energy_function, direction, step=0.01):
    k = step * np.asarray(direction, float) / np.linalg.norm(direction)
    return HB2 * step**2 / (2 * (energy_function(k) - energy_function(0 * k)))


mass_plane = HB2 * gap / (2 * t_pi**2 * a**2)
mass_numeric = mass_from(dxy_energy, (1, 0, 0))
assert abs(mass_numeric / mass_plane - 1) < 2e-3
assert abs(mass_from(dxy_energy, (1, 1, 0)) / mass_plane - 1) < 2e-3
width_x = dxy_energy((np.pi / a, 0, 0)) - dxy_energy((0, 0, 0))
width_m = dxy_energy((np.pi / a, np.pi / a, 0)) - dxy_energy((0, 0, 0))


# ---- Comparison: s orbital with sigma hopping to the same oxygens ----
def s_energy(k):
    h = np.diag([0.0, -gap, -gap, -gap]).astype(complex)
    for i in range(3):
        h[0, i + 1] = 2j * t_s * np.sin(k[i] * a / 2)
        h[i + 1, 0] = np.conj(h[0, i + 1])
    return np.linalg.eigvalsh(h)[-1]


mass_s = HB2 * gap / (2 * t_s**2 * a**2)
s_masses = [mass_from(s_energy, v) for v in ((1, 0, 0), (0, 0, 1), (1, 1, 1))]
assert np.allclose(s_masses, mass_s, rtol=3e-3)
s_width_z = s_energy((0, 0, np.pi / a)) - s_energy((0, 0, 0))

# ---- Thermal averages over the dxy band from diagonalization ----
points = 300
phase_grid = 2 * np.pi * np.arange(points) / points
px, py = np.meshgrid(phase_grid, phase_grid, indexing="ij")
blocks = np.zeros((points, points, 3, 3))
blocks[..., 1, 1] = blocks[..., 2, 2] = -gap
blocks[..., 0, 1] = blocks[..., 1, 0] = 2 * t_pi * np.sin(px / 2)
blocks[..., 0, 2] = blocks[..., 2, 0] = 2 * t_pi * np.sin(py / 2)
band = np.linalg.eigvalsh(blocks)[..., -1]
dk = 2 * np.pi / points / a
curvature = (np.roll(band, 1, 0) + np.roll(band, -1, 0) - 2 * band) / dk**2


def thermal_mass(temp):
    weight = np.exp(-band / (KB * temp))
    return HB2 * weight.sum() / (weight * curvature).sum()


mass_300 = thermal_mass(temperature)
mass_100 = thermal_mass(100.0)
assert abs(mass_300 / mass_plane - 1) < 0.08       # nonparabolic, order kT/gap
assert abs(mass_100 / mass_plane - 1) < 0.03       # and shrinking with T
conduction_mass = 1.5 * mass_plane


def density_at_edge(delta_hop):
    """Carriers per cm^3, three branches, two spins, Fermi level at the edge."""
    total = 0.0
    kz_phases = 2 * np.pi * np.arange(40) / 40
    for phase in kz_phases:
        energy = band + 2 * abs(delta_hop) * (1 - np.cos(phase))
        total += np.mean(1 / (np.exp(energy / kT) + 1))
    return 6 * total / len(kz_phases) / a**3 * 1e24


density_flat = density_at_edge(0.0)
density_delta = density_at_edge(v_delta)
density_formula = 3 * mass_plane * kT * np.log(2) / (np.pi * HB2 * a) * 1e24
assert abs(density_flat / density_formula - 1) < 0.06   # nonparabolicity

# ---- Direct Ti-Ti delta hopping ----
delta_width = kz_spread(0, 0, dd=v_delta)
mass_delta = HB2 / (2 * abs(v_delta) * a**2)
assert abs(delta_width - 4 * abs(v_delta)) < 1e-8
assert abs(mass_from(lambda k: dxy_energy(k, dd=v_delta), (0, 0, 1))
           / mass_delta - 1) < 2e-3
conduction_mass_delta = 3 / (2 / mass_plane + 1 / mass_delta)

# ---- Spin-orbit coupling from l = 2 angular momentum ----
m_values = np.arange(-2, 3)
l_z = np.diag(m_values).astype(complex)
l_plus = np.zeros((5, 5), complex)
for n, m in enumerate(m_values[:-1]):
    l_plus[n + 1, n] = np.sqrt(6 - m * (m + 1))
l_x = (l_plus + l_plus.conj().T) / 2
l_y = (l_plus - l_plus.conj().T) / 2j
real_d = np.zeros((5, 3), complex)
real_d[[0, 4], 0] = 1j, -1j         # xy
real_d[[1, 3], 1] = 1j, 1j          # yz
real_d[[1, 3], 2] = 1, -1           # zx
real_d /= np.sqrt(2)
spins = (np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
         np.diag([0.5, -0.5]))
soc_matrix = np.zeros((24, 24), complex)
for l_component, spin in zip((l_x, l_y, l_z), spins):
    projected = real_d.conj().T @ l_component @ real_d
    soc_matrix[:6, :6] += soc * np.kron(projected, spin)


def soc_levels(k, dd=0.0):
    return np.linalg.eigvalsh(np.kron(lattice_h(k, dd=dd), np.eye(2)) + soc_matrix)[18:]


gamma_levels = soc_levels((0, 0, 0))
assert np.allclose(gamma_levels, [-soc / 2] * 4 + [soc] * 2, atol=1e-10)
soc_split = gamma_levels[-1] - gamma_levels[0]
for kz in kz_line:
    light = upper_root(4 * t_pi**2 * np.sin(kz * a / 2)**2)
    half = (light + soc / 2) / 2
    assert abs(soc_levels((0, 0, kz))[0] - (half - np.sqrt(half**2 + soc**2 / 2))) < 2e-4
soc_mass = mass_from(lambda k: soc_levels(k)[0], (0, 0, 1), step=0.002)
assert abs(soc_mass / (3 * mass_plane) - 1) < 0.01
zone_edge = (0, 0, np.pi / a)
soc_rise = soc_levels(zone_edge)[0] - gamma_levels[0]
assert 0 < soc_rise < soc / 2
both_rise = soc_levels(zone_edge, v_delta)[0] - soc_levels((0, 0, 0), v_delta)[0]


# ---- Film: dyz chain along z at kx = ky = 0, diagonalized in real space ----
def film_levels(outer_oxygen):
    coupling = np.zeros((layers, layers + 1))
    for n in range(layers):
        coupling[n, n], coupling[n, n + 1] = -t_pi, t_pi
    if not outer_oxygen:
        coupling = coupling[:, 1:-1]
    n_p = coupling.shape[1]
    h = np.block([[np.zeros((layers, layers)), coupling],
                  [coupling.T, -gap * np.eye(n_p)]])
    return np.linalg.eigvalsh(h)[-layers:]


film_yz = film_levels(True)
j = np.arange(1, layers + 1)
film_formula = upper_root(4 * t_pi**2 * np.sin(np.pi * j / (2 * (layers + 1)))**2)
assert np.allclose(film_yz, film_formula, atol=1e-10)
film_open = film_levels(False)[0]
assert abs(film_open) < 1e-10
delta_chain = (2 * abs(v_delta) * np.eye(layers)
               - abs(v_delta) * (np.eye(layers, k=1) + np.eye(layers, k=-1)))
film_xy_delta = np.linalg.eigvalsh(delta_chain)[0]

# ---- Weak-coupling polaron estimate, isotropic conduction mass ----
alpha = (1 / eps_inf - 1 / eps_static) * np.sqrt(RYDBERG * conduction_mass / phonon)
polaron_factor = 1 + alpha / 6


def show(label, value, form, unit=""):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Lattice constant a", a, ".2f", "angstrom")
show("d-p separation Delta", gap, ".2f", "eV")
show("pi hopping t", t_pi, ".2f", "eV")
show("s-p hopping t_s (comparison)", t_s, ".2f", "eV")
show("hbar^2/m_e", HB2, ".4f", "eV angstrom^2")
show("Forbidden/allowed d-p integral, largest", forbidden_ratio["d"], ".1e")
show("Forbidden/allowed s-p integral, largest", forbidden_ratio["s"], ".1e")
show("dxy in-plane mass, formula", mass_plane, ".3f", "m_e")
show("dxy in-plane mass, diagonalization", mass_numeric, ".3f", "m_e")
show("dxy rise Gamma to X (along x)", width_x, ".3f", "eV")
show("dxy rise Gamma to M (in plane)", width_m, ".3f", "eV")
show("dxy spread along kz, pure model", flat_spread, ".6f", "eV")
show("s-band mass, formula", mass_s, ".3f", "m_e")
show("s-band mass along x", s_masses[0], ".3f", "m_e")
show("s-band mass along z", s_masses[1], ".3f", "m_e")
show("s-band mass along 111", s_masses[2], ".3f", "m_e")
show("s-band rise Gamma to zone edge along z", s_width_z, ".3f", "eV")
show("Conduction mass of three t2g branches", conduction_mass, ".3f", "m_e")
show("Temperature", temperature, ".0f", "K")
show("kT", kT, ".4f", "eV")
show("Thermal in-plane dxy mass at 300 K", mass_300, ".3f", "m_e")
show("Thermal in-plane dxy mass at 100 K", mass_100, ".3f", "m_e")
show("O-O hopping, sigma (rough)", pp_sigma, ".2f", "eV")
show("O-O hopping, pi (rough)", pp_pi, ".2f", "eV")
show("dxy kz spread with O-O, kx=ky=0", pp_gamma_spread, ".6f", "eV")
show("Branch jump of largest-dxy-weight state along kz with O-O (grid-dependent), kx=0.5pi/a, ky=0.3pi/a", pp_generic_spread, ".3f", "eV")
show("Ti-Ti delta hopping (rough)", v_delta, ".3f", "eV")
show("dxy width along z from delta hopping", delta_width, ".3f", "eV")
show("Ratio of that width to kT", delta_width / kT, ".1f")
show("dxy mass along z from delta hopping", mass_delta, ".2f", "m_e")
show("Conduction mass with delta hopping", conduction_mass_delta, ".3f", "m_e")
show("Spin-orbit constant (rough)", soc, ".3f", "eV")
show("Spin-orbit splitting at Gamma", soc_split, ".3f", "eV")
show("Lowest-band z mass at Gamma with spin-orbit", soc_mass, ".2f", "m_e")
show("Lowest-band rise along z with spin-orbit", soc_rise, ".4f", "eV")
show("Same rise with spin-orbit and delta hopping", both_rise, ".4f", "eV")
show("Density with Fermi level at edge, flat model", density_flat, ".2e", "cm^-3")
show("Same density, parabolic formula", density_formula, ".2e", "cm^-3")
show("Same density with delta hopping", density_delta, ".2e", "cm^-3")
show("Film Ti layers", layers, "d")
show("Film thickness, layers times a", layers * a, ".1f", "angstrom")
show("Film lowest dyz level, outer oxygen present", film_yz[0], ".4f", "eV")
show("Film lowest dyz level, outer oxygen absent", abs(film_open), ".4f", "eV")
show("Film lowest dxy level with delta hopping", film_xy_delta, ".4f", "eV")
show("High-frequency permittivity (rough)", eps_inf, ".1f")
show("Static permittivity (rough)", eps_static, ".0f")
show("Optical phonon energy (rough)", phonon, ".2f", "eV")
show("Polaron coupling constant", alpha, ".2f")
show("Weak-coupling polaron mass factor", polaron_factor, ".2f")
print("OK")
```

Output:

```
Lattice constant a: 3.90 angstrom
d-p separation Delta: 3.20 eV
pi hopping t: 1.20 eV
s-p hopping t_s (comparison): 2.00 eV
hbar^2/m_e: 7.6200 eV angstrom^2
Forbidden/allowed d-p integral, largest: 6.3e-17
Forbidden/allowed s-p integral, largest: 3.2e-18
dxy in-plane mass, formula: 0.557 m_e
dxy in-plane mass, diagonalization: 0.557 m_e
dxy rise Gamma to X (along x): 1.284 eV
dxy rise Gamma to M (in plane): 2.152 eV
dxy spread along kz, pure model: 0.000000 eV
s-band mass, formula: 0.200 m_e
s-band mass along x: 0.201 m_e
s-band mass along z: 0.201 m_e
s-band mass along 111: 0.201 m_e
s-band rise Gamma to zone edge along z: 2.708 eV
Conduction mass of three t2g branches: 0.835 m_e
Temperature: 300 K
kT: 0.0259 eV
Thermal in-plane dxy mass at 300 K: 0.583 m_e
Thermal in-plane dxy mass at 100 K: 0.565 m_e
O-O hopping, sigma (rough): 0.60 eV
O-O hopping, pi (rough): -0.10 eV
dxy kz spread with O-O, kx=ky=0: 0.000000 eV
Branch jump of largest-dxy-weight state along kz with O-O (grid-dependent), kx=0.5pi/a, ky=0.3pi/a: 0.022 eV
Ti-Ti delta hopping (rough): -0.035 eV
dxy width along z from delta hopping: 0.140 eV
Ratio of that width to kT: 5.4
dxy mass along z from delta hopping: 7.16 m_e
Conduction mass with delta hopping: 0.804 m_e
Spin-orbit constant (rough): 0.020 eV
Spin-orbit splitting at Gamma: 0.030 eV
Lowest-band z mass at Gamma with spin-orbit: 1.67 m_e
Lowest-band rise along z with spin-orbit: 0.0099 eV
Same rise with spin-orbit and delta hopping: 0.1499 eV
Density with Fermi level at edge, flat model: 3.30e+20 cm^-3
Same density, parabolic formula: 3.21e+20 cm^-3
Same density with delta hopping: 9.45e+19 cm^-3
Film Ti layers: 10
Film thickness, layers times a: 39.0 angstrom
Film lowest dyz level, outer oxygen present: 0.0361 eV
Film lowest dyz level, outer oxygen absent: 0.0000 eV
Film lowest dxy level with delta hopping: 0.0028 eV
High-frequency permittivity (rough): 5.0
Static permittivity (rough): 300
Optical phonon energy (rough): 0.10 eV
Polaron coupling constant: 2.10
Weak-coupling polaron mass factor: 1.35
OK
```
